\section*{Counting constraints per atom in SiO2 and GeSe2 glass networks}

\section*{Problem}

Consider a fully bonded network of composition AX$_2$. Each A atom has four X neighbours, and each X atom has two A neighbours. Every bond length and every bond angle at A is fixed. In parts 1 to 3 there are no surfaces or broken bonds.

\begin{enumerate}
\item Find the number of independent length and angle constraints that belong to an atom with $r$ neighbours.
\item Find the number of constraints per atom, $n$, for SiO$_2$ with the angle at each oxygen left free, and for GeSe$_2$ with the angle at each selenium fixed.
\item Compare $n$ with the number of coordinates per atom. State what the comparison does and does not say about rigidity.
\item A silica film 4.0 nm thick has 5.0 terminal oxygens per nm$^2$ on each face. Find how far its surfaces change $n$, and what fraction of intact oxygen angles would offset the change.
\end{enumerate}

\section*{Solution}

\subsection*{What is counted}

A constraint is a length or an angle that may not change when the atoms undergo small displacements. It is counted if it is independent of the other constraints within the star formed by one atom and its neighbours. Constraints that are independent in every star can still depend on one another in the whole network. That second kind of dependence does not enter $n$, but it matters for rigidity and is treated below.

Leaving the oxygen angle free is a physical assumption: bending the Si--O--Si bridge is taken to cost so little energy that the angle can vary widely. The count follows from this assumption and does not prove it.

\subsection*{Constraints at one atom}

An atom with $r$ neighbours takes part in $r$ bonds. Each bond has one length constraint, shared equally by its two ends, so the atom's share is
\begin{equation}
n_{\text{length}}=\frac{r}{2}.
\end{equation}

For the angles, let $\mathbf u_1,\dots,\mathbf u_r$ be the unit vectors along the bonds. Each direction has two coordinates, which makes $2r$ in all. The angles are fixed when no product $\mathbf u_i\cdot\mathbf u_j$ changes:
\begin{equation}
\delta\mathbf u_i\cdot\mathbf u_j+\mathbf u_i\cdot\delta\mathbf u_j=0 .
\label{eq:dot}
\end{equation}
Rotations of the whole star satisfy these conditions. The question is whether any other motion does.

Take first $r=2$, with the two bonds not on one line. The directions have four coordinates, and one angle is fixed, which leaves $4-1=3$ motions. Rotations of two non-collinear vectors already supply three independent motions, so they are all the motions there are. The number of angular constraints is $4-3=1$.

Now take $r=4$, with bonds that do not all lie in one plane. Choose three linearly independent directions $\mathbf u_1,\mathbf u_2,\mathbf u_3$. By the result for $r=2$, any allowed motion of $\mathbf u_1$ and $\mathbf u_2$ is a rotation. Subtract that rotation from the motion of the whole star, so that $\delta\mathbf u_1=\delta\mathbf u_2=0$. Equation~\eqref{eq:dot} and the fixed length of $\mathbf u_3$ then give
\begin{equation}
\delta\mathbf u_3\cdot\mathbf u_1=0,\qquad
\delta\mathbf u_3\cdot\mathbf u_2=0,\qquad
\delta\mathbf u_3\cdot\mathbf u_3=0 .
\end{equation}
A vector orthogonal to three independent vectors is zero, so $\delta\mathbf u_3=0$. The same three products with $\mathbf u_4$ give $\delta\mathbf u_4=0$. Only the three rotations survive, and the angular constraints number $8-3=5$.

The argument for $\mathbf u_4$ applies to any further direction. In general, therefore,
\begin{equation}
n_{\text{angle}}=2r-3 ,
\end{equation}
for a non-collinear star with $r=2$, or a non-planar star with $r\ge3$.

Four bonds form six angles, so one of the six must depend on the others. In a regular tetrahedron the dependence is easy to see. There $\sum_i\mathbf u_i=0$, and
\begin{equation}
\Bigl|\sum_i\mathbf u_i\Bigr|^2=4+2\sum_{i<j}\cos\theta_{ij}.
\end{equation}
The change of the left side is $2\bigl(\sum_i\mathbf u_i\bigr)\cdot\bigl(\sum_i\delta\mathbf u_i\bigr)=0$. On the right, all six angles have the same sine, so
\begin{equation}
\sum_{i<j}\delta\theta_{ij}=0
\end{equation}
to first order. If five angles are held, the sixth is held as well. Counting all six would give one constraint too many at each A atom.

\subsection*{The two glasses}

An A atom has $r=4$ and keeps its angles:
\begin{equation}
n_A=\frac42+(2\cdot4-3)=2+5=7 .
\end{equation}
An X atom has $r=2$. Its contribution depends on its single angle:
\begin{align}
n_X^{\text{fixed}}&=\frac22+(2\cdot2-3)=1+1=2,\\
n_X^{\text{free}}&=\frac22+0=1 .
\end{align}
A formula unit holds one A atom and two X atoms, three atoms in all. Hence
\begin{align}
n(\text{SiO}_2)&=\frac{7+2\cdot1}{3}=\frac93=3,\\
n(\text{GeSe}_2)&=\frac{7+2\cdot2}{3}=\frac{11}{3}\approx3.667 .
\end{align}
These are the required counts. The difference of $2/3$ comes entirely from the two X angles in each formula unit.

If a fraction $f$ of the X angles is fixed, the X atoms contribute $2(1+f)$ per formula unit, so
\begin{equation}
n(f)=\frac{7+2(1+f)}{3}=3+\frac{2f}{3}.
\label{eq:f}
\end{equation}
The limits $f=0$ and $f=1$ return the two glasses, and $f=1/2$ gives $10/3$. The value 3 for silica therefore requires every oxygen angle to be free.

\subsection*{A second route: rigid tetrahedra}

Fixing the lengths and angles at silicon makes each SiO$_4$ group a rigid body, with three translations and three rotations. Each of its four corners is shared by two bodies, so there are $4/2=2$ joints per body. A joint makes two corner positions coincide, which imposes three conditions. The balance per formula unit is
\begin{equation}
6-2\cdot3=0 .
\end{equation}
This agrees with the atomic count, where $3\cdot3-9=0$. Fixing the angle at each joint adds two conditions per formula unit and changes the balance to $-2$, in agreement with $9-11=-2$ for GeSe$_2$.

\subsection*{What the balance says about rigidity}

Let the network have $N$ atoms and $C$ constraints, and let $R$ of these be redundant in the network as a whole. Then $C-R$ constraints are independent, and each removes one of the $3N$ coordinates. The number of zero modes, which are small displacements that violate no constraint to first order, is
\begin{equation}
F=3N-(C-R),
\qquad\text{so}\qquad
F-R=3N-C .
\label{eq:balance}
\end{equation}
The count fixes only the difference $F-R$. For silica $C=3N$, so $F=R$. In a periodic cell of fixed shape the three uniform translations are always zero modes. Hence $F\ge3$, and the silica network has at least three redundant constraints.

Whether there are more depends on the geometry. As an example, take a periodic network of corner-sharing tetrahedra with 24 atoms. Displace every atom at random, with a standard deviation of 0.1 bond length along each axis. The constraint matrix then gives the following results.

\begin{itemize}
\item With free X angles, $C=72=3N$, $F=3$ and $R=3$. The zero modes are just the translations.
\item With fixed X angles, $C=88$, $F=3$ and $R=19$. The excess is $88-72=16=24\cdot\frac23$, and the translations account for the other three redundancies.
\item Without the random displacements and with free X angles, $C=72$ again, but $F=R=12$.
\end{itemize}

A similar distorted network of 192 atoms also has $F=R=3$ when the X angles are free. The undistorted network shows why $n=3$ alone does not settle the number of zero modes: its count is the same, but nine exist besides the translations. The value 3 marks a balance of numbers. With free X angles and a cell of fixed shape, the distorted examples are rigid already to first order; the symmetric one is not.

A zero mode need not grow into a finite motion, and in the symmetric network with a fixed cell none does, apart from the translations. Each A--X--A bridge there is straight, so the vector $\mathbf e$ between its two A atoms already has the greatest length that two bonds allow. If the A atoms move, each $\mathbf e$ changes by the difference $\Delta\mathbf w$ of two displacements, and
\begin{equation}
\sum|\mathbf e+\Delta\mathbf w|^2=\sum|\mathbf e|^2+2\sum\mathbf e\cdot\Delta\mathbf w+\sum|\Delta\mathbf w|^2 .
\end{equation}
The middle sum vanishes because the four bridge vectors pointing away from each A atom cancel. Any relative motion of the A atoms would therefore lengthen at least one bridge, which is impossible. The A atoms stay in place, and each X atom stays at the midpoint between two of them. If the cell may also deform, six strains join the $3N$ coordinates while the number of constraints stays at $3N$. There are then at least six zero modes, at least three of them besides the translations. In the distorted silica networks the fixed cell allowed only the translations, so these further modes must carry strain: such a network can change its overall shape without violating a constraint to first order. The symmetric network already has twelve zero modes in a fixed cell, so for it the bound says nothing about a change of shape.

In GeSe$_2$ the count exceeds the number of coordinates by $2/3$ per atom, so at least that many constraints are redundant. If the preferred lengths and angles are not mutually compatible, they cannot all be satisfied, and the network carries strain.

The undistorted network has straight A--X--A bridges. There the rule $2r-3$ fails for X. The condition on the cosine, equation~\eqref{eq:dot}, becomes empty, because the cosine of an angle of exactly $180^\circ$ does not change to first order. A bridge that is really held straight, however, resists bending in two directions: rotations of two collinear bonds supply only two motions, so it carries $4-2=2$ angular constraints instead of one. This leaves the silica count intact, since the oxygen angle is not used in it.

\subsection*{Changing the composition of the selenide}

The excess in GeSe$_2$ can be removed by adding selenium. Let Ge$_x$Se$_{1-x}$ keep four neighbours at each Ge and two at each Se, with all angles fixed. Then
\begin{equation}
n(x)=7x+2(1-x)=2+5x .
\end{equation}
At $x=1/3$ this is $11/3$, as before. Setting $n=3$ gives $x=1/5$, the composition GeSe$_4$. Silica thus reaches at $x=1/3$, by losing an angle, the balance that the selenide reaches in this model at a lower content of fourfold atoms.

\subsection*{Surfaces of a thin silica film}

At a surface some oxygens have only one silicon neighbour. Let there be $s$ such terminal oxygens and $N_{\text{Si}}$ silicon atoms, each still with four oxygen neighbours. Any hydrogen on the terminal oxygens is left out of the count.

The silicon atoms have $4N_{\text{Si}}$ bonds. Each of the $N_b$ bridging oxygens takes two of them, and each terminal oxygen takes one:
\begin{equation}
4N_{\text{Si}}=2N_b+s
\quad\Rightarrow\quad
N_b=2N_{\text{Si}}-\frac s2 .
\end{equation}
The total number of atoms is
\begin{equation}
N=N_{\text{Si}}+N_b+s=3N_{\text{Si}}+\frac s2 .
\end{equation}
There are $4N_{\text{Si}}$ lengths and $5N_{\text{Si}}$ independent angles at silicon, so $C=9N_{\text{Si}}$ and
\begin{equation}
n=\frac{9N_{\text{Si}}}{3N_{\text{Si}}+s/2}.
\label{eq:surface}
\end{equation}
The shortfall is
\begin{equation}
3N-C=9N_{\text{Si}}+\frac{3s}{2}-9N_{\text{Si}}=\frac{3s}{2}.
\end{equation}
It is offset in number if a fraction $f$ of the bridging angles is fixed, with $fN_b=3s/2$:
\begin{equation}
f=\frac{3s/2}{2N_{\text{Si}}-s/2}.
\end{equation}

To test the shortfall, six bridging oxygens of the distorted 192-atom network were each replaced by two terminal ones. Then $s=12$, $N=198$ and $C=576$, and the predicted shortfall is $3\cdot12/2=18$. The constraint matrix has 18 zero modes, translations included, so no constraint is redundant in this case.

For the film, a rough density of 2.2 g/cm$^3$ corresponds to 22.05 Si atoms per nm$^3$. Per nm$^2$ of film,
\begin{align}
N_{\text{Si}}&=22.05\times4.0=88.2, & s&=2\times5.0=10,\\
C&=9\times88.2=793.8, & N&=3\times88.2+5=269.6 .
\end{align}
Equation~\eqref{eq:surface} gives
\begin{equation}
n=\frac{793.8}{269.6}=2.944,
\end{equation}
which is 1.85\% below the bulk value of 3. Counting one hydrogen on each terminal oxygen, with the O--H length fixed and the Si--O--H angle free, would lower the value further, to $803.8/279.6=2.875$. Without hydrogen, the shortfall is $1.5\times10=15$ constraints per nm$^2$. With $N_b=176.4-5=171.4$ per nm$^2$,
\begin{equation}
f=\frac{15}{171.4}=0.0875 .
\end{equation}
About 9\% of the bridging oxygen angles would have to act as constraints to restore the balance. With hydrogen counted as above, the shortfall is $3\times279.6-803.8=35.0$ per nm$^2$, and the fraction rises to about 20\%. At fixed surface termination, $N_{\text{Si}}$ grows with thickness while $s$ does not, so $n$ tends to 3 in a thick film.

\subsection*{When is an angle free?}

The count treats an angle as either fixed or free, whereas a real angle has a finite stiffness $K$. For an energy $K(\theta-\theta_0)^2/2$, equipartition gives the harmonic spread
\begin{equation}
\sigma=\sqrt{\frac{k_BT}{K}} .
\end{equation}
At 300 K, $k_BT=0.02585$ eV. Two round model values, not fitted to either glass, show the effect of stiffness:
\begin{align}
K=0.3\ \text{eV/rad}^2:&\quad \sigma=\sqrt{0.0862}\ \text{rad}=16.8^\circ,\\
K=3.0\ \text{eV/rad}^2:&\quad \sigma=\sqrt{0.00862}\ \text{rad}=5.3^\circ .
\end{align}
A full Boltzmann average includes the solid-angle weight $\sin\theta$ and the limit $\theta\le180^\circ$. With $\theta_0=145^\circ$ for the soft angle and $100^\circ$ for the stiff one, it gives $14.8^\circ$ and $5.3^\circ$. The soft angle comes out narrower than its harmonic estimate because of these two additions, which are the only differences between the calculations.

No sharp value of $K$ separates fixed from free. Equation~\eqref{eq:f} describes a mixture of fully fixed and fully free angles, not a set of equally soft ones. In a glass, part of the angular spread is also frozen in as the melt cools, and the thermal estimate leaves that part out.

\subsection*{Relation to real memory materials}

A thickness of 4 nm lies in the rough range of tunnel oxides in charge-trap memory. The chosen termination does not: 5 terminal oxygens per nm$^2$ on both faces suits a free, hydroxylated film, whereas a device oxide is bonded to solids on both sides. With fewer terminal oxygens, equation~\eqref{eq:surface} moves $n$ from 2.944 back towards 3. Constraints imposed by the neighbouring solids are not included. Real GeSe$_2$ glass also contains tetrahedra that share edges, and some Ge--Ge and Se--Se bonds. If each atom keeps its number of neighbours and its fixed angles, these leave $11/3$ unchanged, though they can alter which constraints are redundant. Atoms with a different number of neighbours can change the count, but they need not: a threefold Ge paired with a threefold Se carries $4.5+4.5=9$ constraints, the same as a normal pair with $7+2$. The count is purely mechanical and does not by itself give the number or energy of electronic states in the gap. The computed values used here are collected in the numerical output.

\section*{Computed results}
\begin{verbatim}
r = 2: all angles 1, independent angles 1
r = 3: all angles 3, independent angles 3
r = 4: all angles 6, independent angles 5
constraints at Si or Ge: 7
constraints at O, angle dropped: 1
constraints at Se, angle kept: 2
SiO2 per formula unit: 9, per atom: 3
GeSe2 per formula unit: 11, per atom: 11/3 = 3.6667
SiO2 network: N = 24, 3N = 72, C = 72
  zero modes 3, redundant constraints 3
  least nonzero / largest singular value 4.9e-03
GeSe2 network: N = 24, 3N = 72, C = 88
  zero modes 3, redundant constraints 19
  least nonzero / largest singular value 1.7e-02
SiO2 network: N = 192, 3N = 576, C = 576
  zero modes 3, redundant constraints 3
  least nonzero / largest singular value 9.0e-04
GeSe2 network: N = 192, 3N = 576, C = 704
  zero modes 3, redundant constraints 131
  least nonzero / largest singular value 1.7e-02
half of the X angles kept: 10/3 = 3.3333 per atom
ideal symmetric SiO2 network: N = 24, C = 72
  zero modes 12, redundant 12
cut network: terminal O 12, N = 198, C = 576, zero modes 18
O angles restored to reach C = 3N: 18
film: thickness 4.0 nm, density 2.2 g/cm3
terminal O per face: 5.0 per nm2
Si density: 22.05 per nm3
Si per film area: 88.2 per nm2
film constraints per atom: 2.944
change from 3: -1.85 %
missing constraints: 15.0 per nm2
intact O-angle fraction that offsets this: 0.0875
temperature 300 K, thermal energy 0.02585 eV
soft angle: stiffness 0.3 eV/rad2, centre 145 deg
  spread 14.8 deg, harmonic estimate 16.8 deg
stiff angle: stiffness 3.0 eV/rad2, centre 100 deg
  spread 5.3 deg, harmonic estimate 5.3 deg
\end{verbatim}
